QUESTION: Why does inverting the canonical free energy fail to return my entropy in the melting region?

I treat the melting of a model metal grain in the wiring of a chip. It has N = 147 atoms (assumed), and its energy per atom is u, measured from the middle of the melting region. The entropy per atom, in units of k_B and up to a constant, is

s(u) = β_t u − c (x² − 1)², with x = u/w and −2 ≤ x ≤ 2.

Here β_t = 1/(k_B T_t), and I assume T_t = 600 K, w = 30 meV and c = 0.02. I computed φ(β) = min over u of [βu − s(u)] and then inverted it by taking the infimum over β of [βu − φ(β)]. For |u| < w the result is the straight line β_t u, which lies above s(u). When does the inversion return the true entropy? What does the straight piece say about the canonical energy distribution and the latent heat? I would like two derivations that do not lean on each other, and a statement of what each one assumes.

ANSWER

The inversion returns the concave envelope of s, written s**. This is the smallest concave function that is nowhere below s. Your straight line is the double tangent that bridges the dip in s. The full statement, for energies inside the allowed range, is:

(1) φ(β) = min over u of [βu − s(u)].
(2) inf over β of [βu − φ(β)] = s**(u).
(3) Canonical energy fluctuations have the rate function I_β(u) = βu − s(u) − φ(β).
(4) The ensembles are equivalent at u if and only if s(u) = s**(u).
(5) A maximal straight piece of s** with slope β* is a kink of φ at β*. The jump in slope is the width of the piece, and this is the latent heat per atom.

CONVENTIONS

Take a sequence of systems with growing N and with energy per atom in a bounded interval [a, b]. Ω_N(J) is the number of states, or the phase-space volume in a fixed unit, with u in J. Since u is bounded, β may be any real number. The canonical ensemble has

Z_N(β) = ∫ e^(−βNu) Ω_N(du),
P_β(J) = (1/Z_N) ∫_J e^(−βNu) Ω_N(du),
φ(β) = lim −(1/N) ln Z_N(β) as N → ∞.

The free energy per atom is φ/β for β > 0. "Rate function" means that P_β of a small window around u behaves as e^(−N I_β(u)) to leading exponential order. "Equivalent at u" means that I_β(u) = 0 for some β, so that some canonical ensemble does not make u exponentially rare.

For your grain I take Ω_N(du) = e^(N s(u)) du/w with the same s for every N. This is an assumption of the model, and it fixes what the limit N → ∞ means here.

DERIVATION 1: FROM THE ENTROPY, BY CUTTING THE ENERGY AXIS INTO CELLS

Premise: s is continuous on [a, b], and for every closed interval J of positive length in [a, b], (1/N) ln Ω_N(J) tends to the maximum of s on J.

Step 1, the free energy. Cut [a, b] into m closed cells of length δ = (b − a)/m. Within one cell βu varies by at most |β|δ. The integral Z_N is at most the sum of the m cell contributions, hence at most m times the largest, and it is at least any single one. Since (ln m)/N → 0, every limit point of (1/N) ln Z_N lies within |β|δ of the maximum of s(u) − βu. Letting δ → 0 gives

φ(β) = min over u of [βu − s(u)].

This is (1), and it needs no concavity of s.

Step 2, the fluctuations. The same cutting applied to the integral over J alone gives

−(1/N) ln P_β(J) → min over u in J of [βu − s(u)] − φ(β).

Shrinking J to a point gives I_β(u) = βu − s(u) − φ(β), which is (3). By Step 1 it is nonnegative and vanishes somewhere.

Step 3, the inverse transform. Define

s**(u) = inf over β of [βu − φ(β)].

As an infimum of straight lines it is concave. Step 1 gives s(u) ≤ βu − φ(β) for every β, so s ≤ s**. Now let g be any concave function with g ≥ s, and let u₀ lie strictly between a and b. A concave function has a supporting line at an interior point, so there is a slope β₀ with

s(u) ≤ g(u) ≤ g(u₀) + β₀(u − u₀) for all u.

Rearranged, β₀u − s(u) ≥ β₀u₀ − g(u₀) for all u, and therefore φ(β₀) ≥ β₀u₀ − g(u₀). Hence

s**(u₀) ≤ β₀u₀ − φ(β₀) ≤ g(u₀).

So s** lies below every concave function that lies above s. It is the concave envelope, which proves (2).

Step 4, equivalence. If I_β(u) = 0 for some β, then s(u) = βu − φ(β) ≥ s**(u) ≥ s(u), so s(u) = s**(u). Conversely, let s(u₀) = s**(u₀). Step 3 with g = s** gives a slope β₀ with s**(u₀) = β₀u₀ − φ(β₀). Then I_β₀(u₀) = 0. This proves (4).

Step 5, the kink. Fix β* and let u₁ and u₂ be the smallest and largest zeros of I_β*. For h > 0 let u_h minimise (β* + h)u − s(u). Then

φ(β* + h) = [β*u_h − s(u_h)] + h u_h ≥ φ(β*) + h u_h.

Using u₁ as a trial energy gives φ(β* + h) ≤ φ(β*) + h u₁. Together,

u_h ≤ [φ(β* + h) − φ(β*)]/h ≤ u₁.

As h → 0, every limit point of u_h is a zero of I_β*, by continuity, and so is not below u₁. The right-hand slope of φ at β* is therefore u₁. The same argument with h < 0 gives the left-hand slope u₂.

On [u₁, u₂] the envelope is the line β*u − φ(β*). It cannot exceed this line by definition, and it cannot fall below it because it is concave and meets the line at both ends. For u < u₁, a small h > 0 gives

s**(u) ≤ (β* + h)u − φ(β* + h) < β*u − φ(β*),

because the difference quotient of φ tends to u₁ > u. The case u > u₂ is the mirror image. So the straight piece ends exactly at u₁ and u₂, and

φ'(β*−) − φ'(β*+) = u₂ − u₁.

Conversely, a straight piece of s** with slope β* has β*u − φ(β*) as its supporting line, by Step 3, so it lies within [u₁, u₂]. Heating lowers β and carries the canonical energy from u₁ to u₂ at β*. The width is the latent heat per atom, which is (5).

Where s is differentiable and the contacts are interior, the line touches s at both ends, which is the double-tangent construction:

s'(u₁) = s'(u₂) = [s(u₂) − s(u₁)]/(u₂ − u₁) = β*.

DERIVATION 2: FROM THE FREE ENERGY, BY TILTING (GÄRTNER–ELLIS)

Premise: the limit φ(β) exists and is finite for every real β. Nothing is assumed about the entropy. Let B_δ(u) be the open window of half-width δ around u. Let s⁺(u) be the upper limit of (1/N) ln Ω_N(B_δ(u)) as N → ∞, followed by δ → 0, and let s⁻(u) be the same with the lower limit. Where the two agree, their common value is s(u).

Both functions are upper semicontinuous: if v_n → u, a small enough window around v_n fits inside B_δ(u) for large n, so the values at v_n cannot exceed the value at u in the limit.

Step 1, upper bound. Keeping only the window in Z_N gives

Z_N(β) ≥ e^(−N(βu + |β|δ)) Ω_N(B_δ(u)).

Take logarithms, divide by N and pass to the limits: s⁺(u) ≤ βu − φ(β) for every β. With s**(u) again denoting the infimum over β of the right-hand side, s⁻ ≤ s⁺ ≤ s**.

Step 2, concentration. By Hölder's inequality ln Z_N is convex in β, so φ is concave. Let φ be differentiable at β, with slope v = φ'(β). For t > 0, Markov's inequality for e^(tNu) gives

P_β(u ≥ v + δ) ≤ e^(−tN(v + δ)) Z_N(β − t)/Z_N(β).

The exponent per atom on the right tends to

−t(v + δ) + φ(β) − φ(β − t) = −tδ + o(t),

which is negative for small t. The lower tail follows with t < 0. Hence P_β(B_δ(v)) → 1.

Step 3, lower bound. Undo the canonical weight inside that window:

Ω_N(B_δ(v)) ≥ Z_N(β) e^(N(βv − |β|δ)) P_β(B_δ(v)).

The last factor tends to 1, so s⁻(v) ≥ βv − φ(β) ≥ s**(v). With Step 1, the entropy exists at v and equals s**(v).

If φ is differentiable for every β, its slopes fill the whole open interval between their limits at β → ∞ and β → −∞. The entropy is then s** throughout that interval. This is the Gärtner–Ellis case, in which the free energy determines the entropy.

Step 4, kinks. A concave φ is differentiable except at countably many β. At a kink β* put u₁ = φ'(β*+) and u₂ = φ'(β*−). Choose points of differentiability β_n that decrease to β*. Then φ'(β_n) → u₁, and upper semicontinuity with Step 3 gives

s⁻(u₁) ≥ β*u₁ − φ(β*).

With Step 1 this is an equality. The same holds at u₂, approached from the other side. So for every β some energy attains s(u) = βu − φ(β), while Step 1 forbids a smaller value of βu − s(u). This is (1) again, obtained without cells.

For u in [u₁, u₂], the function βu − φ(β) is convex in β. At β* its right-hand slope is u − u₁ ≥ 0 and its left-hand slope is u − u₂ ≤ 0, so its minimum is at β*. Therefore

s**(u) = β*u − φ(β*) for u₁ ≤ u ≤ u₂.

For u outside [u₁, u₂] the minimum is not at β*, and s** lies below this line. The straight piece has width u₂ − u₁, the jump in slope. Conversely, take an interior point of any straight piece of s**. The minimising β there gives a line that touches s** from above, so it has the slope of the piece and touches all of it. The piece thus lies between the one-sided slopes of φ at that β, which must be a kink. This is (5).

Step 5, the envelope. Every u strictly between the extreme slopes of φ lies between the two one-sided slopes at some β. At these end points s = s**, by Steps 3 and 4. A concave g ≥ s is at least s** at the end points, and being concave it is at least the chord between them, which is s**. So s** is the concave envelope, which is (2).

Step 6, fluctuations and equivalence. At an energy where s exists,

P_β(B_δ(u)) = e^(−βNu) Ω_N(B_δ(u))/Z_N(β), up to a factor between e^(−N|β|δ) and e^(N|β|δ).

Taking −(1/N) ln, then N → ∞ and δ → 0, gives (3), which can be split as

I_β(u) = [βu − s**(u) − φ(β)] + [s**(u) − s(u)].

Both brackets are nonnegative. The first vanishes for a suitable β, as Step 5 shows, and the second does not depend on β. So some β makes I_β(u) zero if and only if s(u) = s**(u). This is (4).

A smooth case: let N independent traps each have energy 0 or Δ. Then φ(β) = −ln(1 + e^(−βΔ)), which is differentiable everywhere. With p = u/Δ = 1/(e^(βΔ) + 1), the inverse transform gives

s = −p ln p − (1 − p) ln(1 − p),

which is also the large-N limit of (1/N) ln of the binomial coefficient that counts the states.

YOUR GRAIN

Write b = w(β − β_t). Then

φ(β) = min over x of [bx + c(x² − 1)²].

At b = 0 the minimum is 0, reached at x = −1 and x = 1. The contacts of the double tangent are u₁ = −w and u₂ = w. So

s**(u) = β_t u for |u| ≤ w, and s**(u) = s(u) for w < |u| < 2w.

The latent heat of the model is 2w = 60.0 meV per atom, and the entropy of melting is 2wβ_t = 1.16 k_B per atom.

To see the inversion at work, use the stationarity condition b = −4cx(x² − 1) with |x| ≥ 1. For a target energy u = x₀w, the quantity to minimise is

βu − φ(β) = β_t u + b(x₀ − x) − c(x² − 1)².

Its derivative with respect to x, apart from β_t u, is (x₀ − x) db/dx, and db/dx < 0 for |x| ≥ 1. If 1 < |x₀| < 2, the minimum is at x = x₀ and returns s(u). If |x₀| < 1, the minimum is at |x| = 1, where b = 0, and returns β_t u. That is the line you found.

Local concavity of s does not rescue the inversion. The second derivative of s changes sign at |u| = w/√3. Between w/√3 and w the entropy is concave, yet s < s**, so the ensembles are inequivalent there too.

At T_t the rate function inside the dip is I(u) = c(1 − x²)². For N = 147 the energy density at u = 0 is e^(−Nc) = 0.0529 times its value at either contact. The two peaks have equal height because they touch the same line.

At T = 580 K the minimum formula gives φ = −0.0211. Direct integration of Z_N gives −(1/N) ln Z_N = −0.0160 for N = 147 and −0.0209 for N = 14700 (assumed).

For finite N the free energy −(1/N) ln Z_N has no kink, because Z_N is the integral of a smooth function of β over a bounded range. Its second derivative is −N Var(u). The canonical energy ⟨u⟩ therefore rises at T_t with slope N Var(u)/(k_B T_t²). A straight line with this slope spans the latent heat over a temperature interval

ΔT = 2w k_B T_t²/(N Var(u)) = 15.9 K for N = 147.

A kink alone does not prove inequivalence. Suppose that the depth of the dip depends on N: replace c for |x| < 1 by c_N, with c_N → 0 as N → ∞, and leave s unchanged elsewhere. The limiting entropy is then s** itself. The kink and the latent heat 2w remain, but s = s** everywhere, so the ensembles are equivalent in the sense defined above. At β_t the rate function then vanishes on the whole segment, and β alone does not select an energy on it.

WHAT EACH ROUTE ASSUMES

Both routes assume bounded energy per atom and the limit N → ∞, and both make their claims for energies strictly inside the range.

Derivation 1 assumes that the limiting entropy exists, is continuous, and governs the number of states in every interval. It then proves that φ exists.

Derivation 2 assumes that φ exists for every real β. It then proves that the entropy exists, and equals s**, at every one-sided slope of φ. Between the two slopes at a kink it gives the bound s⁺ ≤ s** and no more. There, (3) and (4) need the existence of s as an extra premise.

That gap cannot be closed by knowing φ better. By Derivation 1, two continuous entropies with the same envelope have the same φ. In your model, changing c inside |x| < 1 to any other positive value leaves φ(β) unchanged for every β. The depth of the dip can be taken from the microcanonical entropy or from the canonical energy distribution, whose rate function contains s itself.